# Island-edge barriers and the flux scaling of compact island density: verification in Python

```python
"""Island density N versus flux F when an edge barrier limits attachment.

Results under test, for compact islands and critical size i:
  renewed population (random removal, mean life one dose theta): N ~ F^(2i/(i+3));
  growth from a clean surface, i >= 2:                  N ~ F^((2i+1)/(i+5));
  growth from a clean surface, i = 1:                   N ~ F^(1/2) sqrt(log).
Symbols: n adatoms per site, M1 sum of island radii per site, nu edge velocity
constant (dr/dt = nu n), sigma n^(i+1) nucleation rate, D diffusivity,
ell = D/nu. Lengths are in square roots of one site area.
"""
import numpy as np
from scipy.constants import k as k_joule, e as charge
from scipy.integrate import solve_ivp
from scipy.linalg import solve_banded

K_EV = k_joule / charge
rng = np.random.default_rng(12345)


def moments(i, F, nu, sigma, doses, r0=0.0, used=0, ell=np.inf, loss=0.0):
    """Integrate n, N, M1 over dose; optional terms size neglected effects."""
    doses = np.atleast_1d(np.asarray(doses, float))
    u0 = 1e-14 * doses[-1]
    N0 = sigma / F * u0 ** (i + 2) / (i + 2)
    M0 = nu / F * sigma / F * u0 ** (i + 4) / ((i + 2) * (i + 4)) + r0 * N0

    def rhs(u, y):
        n, N, M1 = y
        slow = 1.0
        if np.isfinite(ell):
            Ns = max(N, 1e-200)
            r = max(M1 / Ns, 1e-12)
            lam = max(np.log(1 / (np.sqrt(np.pi * Ns) * r)) - 0.75, 0.0)
            slow = 1 + r * lam / ell
        speed = nu * n / slow / F
        birth = sigma / F * max(n, 0.0) ** (i + 1)
        return [1 - 2 * np.pi * speed * M1 - used * birth - loss * n / F,
                birth, speed * N + r0 * birth]

    sol = solve_ivp(rhs, (u0, doses[-1]), [u0, N0, M0], method="LSODA",
                    t_eval=doses, rtol=1e-8, atol=1e-60)
    assert sol.success
    return sol.y


def simulate_clean(i, F, dose, area):
    """Stochastic islands with integer sizes, nu = sigma = 1, clean start."""
    u = n = 1e-8 * dose
    size = np.zeros(0)
    while u < dose:
        du = min(0.01 * u, dose - u)
        dt = du / F
        edge = 2 * np.sqrt(np.pi * size)
        n = (n + du) / (1 + edge.sum() / area * dt)
        size = size + rng.poisson(n * edge * dt)
        born = rng.poisson(n ** (i + 1) * area * dt)
        size = np.concatenate([size, np.full(born, i + 1.0)])
        u += du
        if dose - u < 1e-12 * dose:
            break
    return len(size) / area


def simulate_renewed(i, F, theta, area):
    """Same islands, each removed at random with mean life of one dose theta."""
    size = np.full(1500, theta * area / 1500)
    n, du, counts = 0.0, 0.01 * theta, []
    dt = du / F
    for step in range(2600):
        edge = 2 * np.sqrt(np.pi * size)
        n = (n + du) / (1 + edge.sum() / area * dt)
        size = size + rng.poisson(n * edge * dt)
        size = size[rng.random(len(size)) > 1 - np.exp(-0.01)]
        born = rng.poisson(n ** (i + 1) * area * dt)
        size = np.concatenate([size, np.full(born, i + 1.0)])
        if step >= 600:
            counts.append(len(size))
    return np.mean(counts) / area


def renewed_formula(i, F, nu, sigma, theta):
    n = (F ** 3 / (2 * np.pi * nu ** 2 * sigma * theta ** 2)) ** (1 / (i + 3))
    return n, sigma * theta * n ** (i + 1) / F


def mean_density(inner, outer, D, nu, F, power, cells=4000):
    """Finite volumes: barrier at inner edge, no flux at outer edge.
    power = 1 for a round island, 0 for a straight step."""
    h = (outer - inner) / cells
    face = inner + h * np.arange(cells + 1)
    weight = face ** power
    vol = (face[1:] ** (power + 1) - face[:-1] ** (power + 1)) / (power + 1)
    g = D * weight / h
    g[0] = weight[0] / (1 / nu + h / (2 * D))
    g[-1] = 0.0
    band = np.zeros((3, cells))
    band[0, 1:] = -g[1:-1]
    band[1] = g[:-1] + g[1:]
    band[2, :-1] = -g[1:-1]
    dens = solve_banded((1, 1), band, F * vol)
    return (dens * vol).sum() / vol.sum()


# Diffusion around an island, and capture by the two steps of a terrace
ri, Ro, Dt, nut = 1.0, 30.0, 1.0, 0.2
fv_island = mean_density(ri, Ro, Dt, nut, 1.0, 1)
th_island = Ro**2 / (2 * ri * nut) * (1 + ri * nut / Dt * (np.log(Ro / ri) - .75))
assert abs(fv_island / th_island - 1) < 0.01
fv_step = mean_density(0.0, 10.0, Dt, nut, 1.0, 0)
assert abs(fv_step / (20 / (2 * nut) + 20**2 / (12 * Dt)) - 1) < 1e-3
print(f"Mean density near island, numeric/formula: {fv_island/th_island:.4f}")

# Clean start: amplitudes, early burst, exponents from the rate equations
amp = {}
for i in (2, 3, 6):
    early, final = moments(i, 1.0, 1.0, 1.0, [10.0, 1e8])[1]
    amp[i] = final
    assert early / final > (0.8 if i == 2 else 0.95)
    Na = moments(i, 1e-14, 1.0, 1.0, 0.1)[1, -1]
    Nb = moments(i, 1e-12, 1.0, 1.0, 0.1)[1, -1]
    slope = np.log(Nb / Na) / np.log(100)
    assert abs(slope - (2 * i + 1) / (i + 5)) < 0.01
    assert abs(slope - 2 * i / (i + 3)) > 0.05
    print(f"i={i}: C_i {final:.4f}, share born by 10 tau {early/final:.3f}, "
          f"slope {slope:.4f}, (2i+1)/(i+5) {(2*i+1)/(i+5):.4f}")

# Critical size one: N^2 grows with the logarithm of dose
F1 = 1e-24
N1 = moments(1, F1, 1.0, 1.0, [1e-3, 1e-1], r0=np.sqrt(2 / np.pi), used=2)[1]
log_ratio = (N1[1]**2 - N1[0]**2) / np.log(100) / (F1 / (2 * np.pi))
assert abs(log_ratio - 1) < 0.06
print(f"i=1: slope of N^2 in ln(dose), numeric/formula: {log_ratio:.3f}")

# Stochastic islands, both regimes
for i, fluxes in ((2, (1e-14, 1e-10)), (3, (1e-10, 1e-6))):
    dens = []
    for F in fluxes:
        ref = moments(i, F, 1.0, 1.0, 0.1)[1, -1]
        dens.append(simulate_clean(i, F, 0.1, 3000 / ref))
        assert abs(dens[-1] / ref - 1) < 0.12
    slope = np.log(dens[1] / dens[0]) / np.log(fluxes[1] / fluxes[0])
    assert abs(slope - (2 * i + 1) / (i + 5)) < 0.02
    print(f"i={i}: stochastic clean-start slope {slope:.3f}")
for i in (2, 3):
    dens = []
    for F in (1e-10, 1e-7):
        ref = renewed_formula(i, F, 1.0, 1.0, 0.1)[1]
        dens.append(simulate_renewed(i, F, 0.1, 2000 / ref))
        assert abs(dens[-1] / ref - 1) < 0.06
    slope = np.log(dens[1] / dens[0]) / np.log(1000)
    assert abs(slope - 2 * i / (i + 3)) < 0.02
    print(f"i={i}: stochastic renewed slope {slope:.3f}, "
          f"2i/(i+3) {2*i/(i+3):.3f}")

# Worked example: round parameters, energies in eV, rates per second
i, T, F, theta = 3, 850.0, 0.01, 0.1
D0, Ed, B, E2, E3, c = 1e13, 0.70, 0.50, 0.15, 0.30, 10.0
Eedge, Edes, sites_cm2 = 1.20, 2.80, 8e14
unit_nm = 1e7 / np.sqrt(sites_cm2)


def rates(temp):
    kt = K_EV * temp
    D = D0 * np.exp(-Ed / kt)
    nu = D * np.exp(-B / kt)
    return D, nu, c * nu * np.exp(E3 / kt)


kT = K_EV * T
D, nu, sigma = rates(T)
ell = D / nu
tau = (nu**2 * sigma * F ** (i + 2)) ** (-1 / (i + 5))
n_b, r_b = F * tau, nu * F * tau**2
N_formula = amp[i] * sigma * F ** (i + 1) * tau ** (i + 2)
n_end, N_ideal, _ = moments(i, F, nu, sigma, theta)[:, -1]
assert abs(N_ideal / N_formula - 1) < 0.02
r0 = np.sqrt((i + 1) / np.pi)
extra = dict(r0=r0, used=i + 1, ell=ell)
N_nuc = moments(i, F, nu, sigma, theta, r0=r0, used=i + 1)[1, -1]
N_full = moments(i, F, nu, sigma, theta, **extra)[1, -1]
print(f"Inputs: T {T:.0f} K, F {F} ML/s, i {i}, coverage {theta}")
print(f"Inputs: D0 {D0:.0e} sites/s, Ed {Ed} eV, B {B} eV, c {c:.0f}")
print(f"Inputs: E2 {E2} eV, E3 {E3} eV, edge {Eedge} eV, desorption {Edes} eV")
print(f"Inputs: site density {sites_cm2:.0e} cm^-2; length unit {unit_nm:.4f} nm")
print(f"kT {kT:.5f} eV; D {D:.3e} sites/s; ell {ell:.1f} length units")
print(f"nu {nu:.3e} length units/s; sigma {sigma:.3e} 1/s")
print(f"Burst time tau {tau:.4f} s; dose F tau {n_b:.3e} ML")
print(f"Burst radius scale {r_b:.2f} length units = {r_b*unit_nm:.2f} nm")
print(f"N from formula {N_formula:.3e} per site; integrated {N_ideal:.3e}")
print(f"N ideal {N_ideal*sites_cm2:.3e} cm^-2; "
      f"spacing {unit_nm/np.sqrt(N_ideal):.0f} nm")
print(f"N with nucleus size and consumption {N_nuc*sites_cm2:.3e} cm^-2")
print(f"N with diffusion gradients as well {N_full*sites_cm2:.3e} cm^-2")

sweep = np.array([0.003, 0.01, 0.03])
N_sweep = np.array([moments(i, f, nu, sigma, theta, **extra)[1, -1]
                    for f in sweep])
for f, N in zip(sweep, N_sweep):
    print(f"Flux {f:.3f} ML/s: corrected N {N*sites_cm2:.3e} cm^-2")
slope = np.polyfit(np.log(sweep), np.log(N_sweep), 1)[0]
assert abs(slope - 7 / 8) < abs(slope - 1)
print(f"Corrected flux exponent {slope:.3f}; ideal {(2*i+1)/(i+5):.3f}")

# Reversible chain adatom-dimer-trimer-nucleus at the burst density
att = c * nu
d2, d3 = att * np.exp(-E2 / kT), att * np.exp(-(E3 - E2) / kT)
chain = np.array([[d2 + att * n_b, -d3], [att * n_b, -d3 - att * n_b]])
dimers, trimers = np.linalg.solve(chain, [att * n_b**2, 0.0])
chain_ratio = att * n_b * trimers / (sigma * n_b ** (i + 1))
assert abs(chain_ratio - 1) < 0.03
print(f"Nucleation rate, reversible chain/equilibrium: {chain_ratio:.4f}")
print(f"Dimers per adatom at burst density: {dimers/n_b:.2e}")
print(f"Edge detachment/attachment at final coverage: "
      f"{np.exp(-Eedge/kT)/n_end:.2e}")
print(f"Desorbed share in one burst time: {D0*np.exp(-Edes/kT)*tau:.2e}")
_, nu_h, sigma_h = rates(T + 10)
N_hot = moments(i, F, nu_h, sigma_h, theta)[1, -1]
print(f"Ideal N at {T+10:.0f} K relative to {T:.0f} K: {N_hot/N_ideal:.3f}")
print(f"Diffusion length in tau: {np.sqrt(D*tau)*unit_nm/1000:.2f} um")
W = 1000 / unit_nm
k_step = 1 / (W / (2 * nu) + W**2 / (12 * D))
N_step = moments(i, F, nu, sigma, theta, loss=k_step)[1, -1]
print(f"Step capture on 1 um terraces: {k_step:.1f} 1/s, "
      f"N/N ideal {N_step/N_ideal:.2e}")

n_r, N_r = renewed_formula(i, F, nu, sigma, theta)
r_r = nu * n_r * theta / F
# Form for r << R; the full annulus average gives a correction of 0.46, not 0.39
lam_r = np.log(1 / (np.sqrt(np.pi * N_r) * r_r)) - 0.75
print(f"Renewal law: n {n_r:.3e} per site, N {N_r*sites_cm2:.3e} cm^-2")
print(f"Renewal law: mean radius {r_r*unit_nm:.0f} nm, "
      f"gradient correction {r_r*lam_r/ell:.2f}")
print("all tests passed")
```

Printed output:

```
Mean density near island, numeric/formula: 0.9998
i=2: C_i 1.0552, share born by 10 tau 0.987, slope 0.7142, (2i+1)/(i+5) 0.7143
i=3: C_i 1.0579, share born by 10 tau 0.999, slope 0.8750, (2i+1)/(i+5) 0.8750
i=6: C_i 1.3078, share born by 10 tau 1.000, slope 1.1818, (2i+1)/(i+5) 1.1818
i=1: slope of N^2 in ln(dose), numeric/formula: 1.022
i=2: stochastic clean-start slope 0.705
i=3: stochastic clean-start slope 0.867
i=2: stochastic renewed slope 0.799, 2i/(i+3) 0.800
i=3: stochastic renewed slope 0.999, 2i/(i+3) 1.000
Inputs: T 850 K, F 0.01 ML/s, i 3, coverage 0.1
Inputs: D0 1e+13 sites/s, Ed 0.7 eV, B 0.5 eV, c 10
Inputs: E2 0.15 eV, E3 0.3 eV, edge 1.2 eV, desorption 2.8 eV
Inputs: site density 8e+14 cm^-2; length unit 0.3536 nm
kT 0.07325 eV; D 7.073e+08 sites/s; ell 921.7 length units
nu 7.674e+05 length units/s; sigma 4.611e+08 1/s
Burst time tau 0.0496 s; dose F tau 4.963e-04 ML
Burst radius scale 18.90 length units = 6.68 nm
N from formula 1.469e-06 per site; integrated 1.469e-06
N ideal 1.175e+09 cm^-2; spacing 292 nm
N with nucleus size and consumption 1.032e+09 cm^-2
N with diffusion gradients as well 1.065e+09 cm^-2
Flux 0.003 ML/s: corrected N 3.884e+08 cm^-2
Flux 0.010 ML/s: corrected N 1.065e+09 cm^-2
Flux 0.030 ML/s: corrected N 2.653e+09 cm^-2
Corrected flux exponent 0.835; ideal 0.875
Nucleation rate, reversible chain/equilibrium: 0.9962
Dimers per adatom at burst density: 3.85e-03
Edge detachment/attachment at final coverage: 8.00e-03
Desorbed share in one burst time: 1.24e-05
Ideal N at 860 K relative to 850 K: 0.831
Diffusion length in tau: 2.09 um
Step capture on 1 um terraces: 359.0 1/s, N/N ideal 1.88e-03
Renewal law: n 6.233e-05 per site, N 5.566e+07 cm^-2
Renewal law: mean radius 169 nm, gradient correction 0.39
all tests passed
```
